# A failing check and its repair

Subject: Conductivity step when a second subband opens in a quantum well.

```python
"""
Result under test: in an infinite square well with uniformly distributed delta
scatterers, the T = 0 Boltzmann conductivity falls by 40 percent when the Fermi
level enters the second subband (Born approximation, sharp subbands).
Symbols: L well width, m effective mass, E_n = n^2 E_1 subband edges,
W = (scatterer density) * (delta strength)^2, N number of open subbands,
1/tau = m W (N + 1/2) / (hbar^3 L), sigma = e^2 n tau / m.
Dimensionless tests use hbar = m = e = L = W = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def phi(n, z):
    """Normalized subband function for a well of unit width."""
    return np.sqrt(2) * np.sin(n * np.pi * z)


def reduced_sigma(e):
    """Derived conductivity against e = E_F/E_1, in units e^2 L hbar E_1/(pi m W)."""
    e = np.maximum(e, 1.0)
    n_open = np.floor(np.sqrt(e))
    edges = n_open * (n_open + 1) * (2 * n_open + 1) / 6
    return (n_open * e - edges) / (n_open + 0.5)


# ---- overlap integrals by quadrature
overlap = np.array([[quad(lambda z: phi(a, z)**2 * phi(b, z)**2, 0, 1)[0]
                     for b in (1, 2, 3)] for a in (1, 2, 3)])
assert np.allclose(overlap, 1 + 0.5 * np.eye(3), atol=1e-9)

# ---- disorder average: explicit random point scatterers
samples, count = 20000, 100
z = rng.random((samples, count))
phase = np.exp(2j * np.pi * 3 * rng.random((samples, count)))
m11 = (phi(1, z)**2 * phase).sum(axis=1) / np.sqrt(count)
m12 = (phi(1, z) * phi(2, z) * phase).sum(axis=1) / np.sqrt(count)
mc11, mc12 = np.mean(abs(m11)**2), np.mean(abs(m12)**2)
assert abs(mc11 - 1.5) < 0.07 and abs(mc12 - 1.0) < 0.05  # sampling noise
assert abs(np.mean(m11 * m12.conj())) < 0.05

# ---- disorder average: random alloy on a regular lattice of sites
side, x_test = 20, 0.3
zs = np.repeat((np.arange(side) + 0.5) / side, side)
xs = np.tile(np.arange(side) / side, side)
deviation = (rng.random((10000, side**2)) < x_test) - x_test
wave = phi(1, zs)**2 * np.exp(2j * np.pi * 3 * xs)
alloy_ms = np.mean(abs(deviation @ wave)**2) / side**2
alloy_expected = x_test * (1 - x_test) * 1.5
assert abs(alloy_ms / alloy_expected - 1) < 0.06  # sampling noise


# ---- full linear Boltzmann equation on a lattice of k states
def lattice_sigma(fermi, width=0.2, per_subband=1000):
    """Solve the collision matrix for all states in a thin energy shell."""
    area = 2 * np.pi * per_subband / width
    dk = 2 * np.pi / np.sqrt(area)
    top = int(np.sqrt(2 * fermi) / dk) + 2
    k = np.arange(-top, top + 1) * dk
    kx, ky = np.meshgrid(k, k)
    kinetic = (kx**2 + ky**2) / 2
    velocity, band = [], []
    for n in (1, 2, 3):
        inside = abs(kinetic + (n * np.pi)**2 / 2 - fermi) < width / 2
        velocity.append(kx[inside])
        band.append(np.full(inside.sum(), n - 1))
    velocity, band = np.concatenate(velocity), np.concatenate(band)
    rate = 2 * np.pi * overlap[np.ix_(band, band)] / (area * width)
    collision = np.diag(rate.sum(axis=1)) - rate
    # the added constant removes the particle-number null vector
    path = solve(collision + rate.mean(), velocity)
    return 2 * (velocity @ path) / (area * width)


e1_unit = np.pi**2 / 2
lattice, derived = [], []
for fermi in (4 * e1_unit - 0.15, 4 * e1_unit + 0.15, 9 * e1_unit + 0.15):
    lattice.append(lattice_sigma(fermi))
    derived.append(e1_unit * reduced_sigma(fermi / e1_unit) / np.pi)
    assert abs(lattice[-1] / derived[-1] - 1) < 0.06  # lattice counting noise

# ---- recovery of the earlier peak
peak = reduced_sigma(4 - 1e-12)
recovery = brentq(lambda e: reduced_sigma(e) - peak, 4.0001, 8.999)
assert abs(recovery - 5) < 1e-6

# ---- worked example: rough typical values for an InGaAs well
width_nm, mass_ratio, x_alloy = 20.0, 0.045, 0.5
site_nm3, alloy_eV, kappa = 0.05, 0.5, 14.0
barrier_eV, gap_eV, total_mobility = 0.5, 0.8, 1.0e5
mass = mass_ratio * const.m_e
h2m = const.hbar**2 / mass / const.e * 1e18          # hbar^2/m in eV nm^2
e1 = h2m * np.pi**2 / (2 * width_nm**2)              # eV
splitting = 3 * e1
n_th = splitting / (np.pi * h2m)                     # nm^-2
w_alloy = x_alloy * (1 - x_alloy) * site_nm3 * alloy_eV**2   # eV^2 nm^3
gamma = [w_alloy / (h2m * width_nm) * (n + 0.5) for n in (1, 2)]  # hbar/tau, eV
tau = [const.hbar / (g * const.e) for g in gamma]
mobility = [const.e * t / mass * 1e4 for t in tau]   # cm^2/Vs
sheet = [n_th * 1e18 * const.e * mu * 1e-4 * 1e3 for mu in mobility]  # mS
drop = 1 - sheet[1] / sheet[0]


# ---- finite barriers and self-consistent band bending
def threshold_in_well(barrier, charged, one_sided=0.0):
    """Density (nm^-2), splitting (eV) and drop when subband 2 starts to fill."""
    pad, h = (10.0 if barrier else 0.0), 0.1
    grid = np.arange(1, round((width_nm + 2 * pad) / h)) * h - pad
    outside = (abs(grid - width_nm / 2) - width_nm / 2) / h + 0.5
    wall = barrier * np.clip(outside, 0, 1) if barrier else 0 * grid
    distance = abs(grid[:, None] - grid[None, :])
    coulomb = const.e / (const.epsilon_0 * kappa) * 1e9      # eV nm
    hartree, converged = 0 * grid, False
    for _ in range(1500):
        energy, vec = eigh_tridiagonal(
            h2m / h**2 + wall + hartree,
            np.full(len(grid) - 1, -h2m / (2 * h**2)),
            select='i', select_range=(0, 1))
        density = vec**2 / h
        n_e = (energy[1] - energy[0]) / (np.pi * h2m)
        target = charged * coulomb * n_e / 2 * (
            one_sided * grid - distance @ density[:, 0] * h)
        if np.max(abs(target - hartree)) < 1e-6:
            converged = True
            break
        hartree = hartree + 0.2 * (target - hartree)
    assert converged
    same = np.sum(density[:, 0]**2) * h
    cross = np.sum(density[:, 0] * density[:, 1]) * h
    return n_e, energy[1] - energy[0], cross / (same + cross)


ideal = threshold_in_well(0.0, 0.0)
assert abs(ideal[0] / (3 * np.pi / (2 * width_nm**2)) - 1) < 1e-3
assert abs(ideal[2] - drop) < 1e-3 and abs(drop - 0.4) < 1e-9
finite = threshold_in_well(barrier_eV, 0.0)
two_sided = threshold_in_well(barrier_eV, 1.0)
one_sided = threshold_in_well(barrier_eV, 1.0, 1.0)


# ---- thermal smearing (elastic scattering only)
def thermal_drop(kelvin):
    """Largest relative fall of sigma as the chemical potential rises to 5 E_1."""
    kt = const.k * kelvin / const.e / e1
    t = np.linspace(-30, 30, 3001)
    weight = 1 / (4 * np.cosh(t / 2)**2)
    weight /= weight.sum()
    mu = np.linspace(1.5, 5, 1401)
    sigma = reduced_sigma(mu[:, None] + kt * t[None, :]) @ weight
    return np.max(1 - sigma / np.maximum.accumulate(sigma))


temperatures = (4, 20, 77, 300)
warm = [thermal_drop(t) for t in temperatures]
assert drop > warm[0] > warm[1] > warm[2] >= warm[3]

# ---- static screening of the alloy potential at threshold
k_f = np.sqrt(2 * np.pi * n_th)
q_tf = mass * const.e**2 / (2 * np.pi * const.epsilon_0 * kappa * const.hbar**2) * 1e-9
zz = (np.arange(400) + 0.5) / 400
gap_z = abs(zz[:, None] - zz[None, :])


def form_factor(profile, q):
    return profile @ np.exp(-q * width_nm * gap_z) @ profile / len(zz)**2


theta = (np.arange(60) + 0.5) * np.pi / 60
q_theta = 2 * k_f * np.sin(theta / 2)
eps11 = np.array([1 + q_tf / q * form_factor(phi(1, zz)**2, q) for q in q_theta])
intra_factor = np.mean((1 - np.cos(theta)) / eps11**2)
# static 1-2 polarizability at q = k_F, in units of the subband density of states
chi12 = quad(lambda u: 2 * np.sqrt(1 - u * u) / (1 + u), -1, 1)[0] / np.pi
eps12 = 1 + chi12 * q_tf / k_f * form_factor(phi(1, zz) * phi(2, zz), k_f)
inter_factor = 1 / eps12**2
screened_drop = inter_factor / (1.5 * intra_factor + inter_factor)

# ---- nonparabolic band E(1 + E/gap) = parabolic energy; diluted step
mass_factor = np.sqrt(1 + 4 * 4 * e1 / gap_eV)
diluted_drop = 1 / (1.5 * mobility[0] / total_mobility + 1)

print(f"Overlap L*int phi1^4, L*int phi1^2 phi2^2: {overlap[0,0]:.4f}, {overlap[0,1]:.4f}")
print(f"Sampled point scatterers, same two averages: {mc11:.3f}, {mc12:.3f}")
print(f"Sampled alloy mean square / expected: {alloy_ms/alloy_expected:.3f}")
for label, a, b in zip(("below E2", "above E2", "above E3"), lattice, derived):
    print(f"Collision matrix {label}: sigma {a:.4f}, formula {b:.4f} (dimensionless)")
print(f"Sigma regains its peak at E_F/E1 = {recovery:.4f}")
print(f"Inputs: L = {width_nm:.0f} nm, m = {mass_ratio} m0, x = {x_alloy}")
print(f"Inputs: site volume {site_nm3} nm^3, alloy potential {alloy_eV} eV")
print(f"Inputs: permittivity {kappa:.0f}, barrier {barrier_eV} eV, gap {gap_eV} eV")
print(f"W = {w_alloy:.6f} eV^2 nm^3")
print(f"E1 = {e1*1e3:.2f} meV, E2 = {4*e1*1e3:.2f} meV, E2-E1 = {splitting*1e3:.2f} meV")
print(f"Threshold density = {n_th*1e14:.3e} cm^-2")
print(f"Recovery: E_F = {recovery*e1*1e3:.2f} meV, "
      f"density = {(2*recovery-5)*e1/(np.pi*h2m)*1e14:.3e} cm^-2")
print(f"tau below, above = {tau[0]*1e12:.3f}, {tau[1]*1e12:.3f} ps")
print(f"Mobility below, above = {mobility[0]:.4e}, {mobility[1]:.4e} cm^2/Vs")
print(f"Sheet conductivity below, above = {sheet[0]:.2f}, {sheet[1]:.2f} mS")
print(f"Drop = {100*drop:.2f} percent")
print(f"Broadening hbar/tau below, above = {gamma[0]*1e3:.3f}, {gamma[1]*1e3:.3f} meV")
for t, d in zip(temperatures, warm):
    print(f"T = {t} K: kT = {const.k*t/const.e*1e3:.3f} meV, drop = {100*d:.2f} percent")
for label, r in (("Finite barrier, no charge", finite),
                 ("Finite barrier, two-sided doping", two_sided),
                 ("Finite barrier, one-sided doping", one_sided)):
    print(f"{label}: n = {r[0]*1e14:.3e} cm^-2, "
          f"E2-E1 = {r[1]*1e3:.2f} meV, drop = {100*r[2]:.2f} percent")
print(f"k_F = {k_f:.4f} nm^-1, screening wave number = {q_tf:.4f} nm^-1")
print(f"Screening factors of rates: intra {intra_factor:.3f}, inter {inter_factor:.3f}")
print(f"Drop with screened alloy potential = {100*screened_drop:.1f} percent")
print(f"Nonparabolic mass factor at E2 = {mass_factor:.3f}, "
      f"mobility factor = {1/mass_factor**2:.3f}")
print(f"Assumed total mobility below threshold = {total_mobility:.1e} cm^2/Vs")
print(f"Drop diluted by other intrasubband scattering = {100*diluted_drop:.1f} percent")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 160, in <module>
    assert drop > warm[0] > warm[1] > warm[2] >= warm[3]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the numerical thermal average, not in the assertion. The conductivity has jumps, and it was summed on an energy grid that at 77 and 300 K is coarser than the steps in chemical potential; each time a grid point crossed a jump, the sum fell by a small spurious amount, and this error grows with temperature, which breaks the expected ordering. The average is now evaluated in closed form from the slopes and jumps of the conductivity, and a new test compares that form with direct quadrature at two temperatures. The failed assertion and all earlier tests and tolerances are unchanged.

Repair:

```diff
@@ -145,12 +145,27 @@
 
 # ---- thermal smearing (elastic scattering only)
+def thermal_sigma(mu, kt):
+    """Thermal average of the piecewise linear conductivity, energies in E_1."""
+    total = 0 * mu
+    for n in range(1, 13):
+        edge = float(n * n)
+        slope_change = n / (n + 0.5) - (n - 1) / (n - 0.5)
+        jump = reduced_sigma(edge) - reduced_sigma(edge - 1e-10)
+        s = (mu - edge) / kt
+        total = total + slope_change * kt * np.logaddexp(0, s)
+        total = total + jump * (1 + np.tanh(s / 2)) / 2
+    return total
+
+
+for kt_test in (0.3, 1.24):
+    direct = sum(quad(lambda e: reduced_sigma(e)
+                      / (4 * kt_test * np.cosh((e - 3.9) / (2 * kt_test))**2),
+                      n**2, (n + 1)**2, epsabs=1e-11)[0] for n in range(1, 12))
+    assert abs(thermal_sigma(3.9, kt_test) / direct - 1) < 1e-7
+
+
 def thermal_drop(kelvin):
     """Largest relative fall of sigma as the chemical potential rises to 5 E_1."""
-    kt = const.k * kelvin / const.e / e1
-    t = np.linspace(-30, 30, 3001)
-    weight = 1 / (4 * np.cosh(t / 2)**2)
-    weight /= weight.sum()
-    mu = np.linspace(1.5, 5, 1401)
-    sigma = reduced_sigma(mu[:, None] + kt * t[None, :]) @ weight
+    sigma = thermal_sigma(np.linspace(1.5, 5, 7001), const.k * kelvin / const.e / e1)
     return np.max(1 - sigma / np.maximum.accumulate(sigma))
 
```

The mended program passes:

```
Overlap L*int phi1^4, L*int phi1^2 phi2^2: 1.5000, 1.0000
Sampled point scatterers, same two averages: 1.505, 0.996
Sampled alloy mean square / expected: 1.005
Collision matrix below E2: sigma 3.1105, formula 3.1098 (dimensionless)
Collision matrix above E2: sigma 1.9197, formula 1.9232 (dimensionless)
Collision matrix above E3: sigma 5.9699, formula 5.8753 (dimensionless)
Sigma regains its peak at E_F/E1 = 5.0000
Inputs: L = 20 nm, m = 0.045 m0, x = 0.5
Inputs: site volume 0.05 nm^3, alloy potential 0.5 eV
Inputs: permittivity 14, barrier 0.5 eV, gap 0.8 eV
W = 0.003125 eV^2 nm^3
E1 = 20.89 meV, E2 = 83.56 meV, E2-E1 = 62.67 meV
Threshold density = 1.178e+12 cm^-2
Recovery: E_F = 104.45 meV, density = 1.963e+12 cm^-2
tau below, above = 4.755, 2.853 ps
Mobility below, above = 1.8587e+05, 1.1152e+05 cm^2/Vs
Sheet conductivity below, above = 35.08, 21.05 mS
Drop = 40.00 percent
Broadening hbar/tau below, above = 0.138, 0.231 meV
T = 4 K: kT = 0.345 meV, drop = 34.75 percent
T = 20 K: kT = 1.723 meV, drop = 20.91 percent
T = 77 K: kT = 6.635 meV, drop = 0.00 percent
T = 300 K: kT = 25.852 meV, drop = 0.00 percent
Finite barrier, no charge: n = 9.164e+11 cm^-2, E2-E1 = 48.75 meV, drop = 39.83 percent
Finite barrier, two-sided doping: n = 7.860e+11 cm^-2, E2-E1 = 41.81 meV, drop = 41.94 percent
Finite barrier, one-sided doping: n = 9.096e+11 cm^-2, E2-E1 = 48.39 meV, drop = 35.32 percent
k_F = 0.2721 nm^-1, screening wave number = 0.1215 nm^-1
Screening factors of rates: intra 0.848, inter 0.757
Drop with screened alloy potential = 37.3 percent
Nonparabolic mass factor at E2 = 1.191, mobility factor = 0.705
Assumed total mobility below threshold = 1.0e+05 cm^2/Vs
Drop diluted by other intrasubband scattering = 26.4 percent
PASS
```
